\section*{How source temperature changes the vapour pressure of a solid precursor}

\section*{Question}

I am working through an exercise on precursor delivery for atomic layer deposition. A solid precursor has a sublimation enthalpy of 100 kJ/mol, and its source is warmed from 430 K to 440 K. I have to show that the equilibrium vapour pressure rises about 1.9 times.

My first thought was the gas law: the absolute temperature rises by 2.3\%, so the pressure should rise by 2.3\%. Then I found a formula with $1/T$ in an exponent. The source controller reads in Celsius, so I put in 156.85 and 166.85 and got a factor of about 99. Neither answer is near 1.9.

Where does the exponential come from, and why is the gas law not enough? Do I need to know the pressure at 430 K? And if the answer is 1.9, does my reactor receive 1.9 times as much precursor?

\section*{Answer}

The gas law relates pressure, temperature and the amount of vapour, but it does not fix that amount. In a sealed vessel with vapour alone, the number of molecules stays constant, and warming at constant volume does raise the pressure by 2.3\%. Your vessel also contains solid. On warming, more solid sublimes until the two phases are again in equilibrium. The missing ingredient is the condition for that equilibrium.

\subsection*{From equilibrium to a slope}

Take a pure solid and a vapour made of the same molecules, both at temperature $T$ and pressure $p$. Suppose that the solid does not melt, change its crystal phase or decompose between the two temperatures, and that the molecules do not associate in the vapour. Let $\mu_s$ and $\mu_g$ be the molar Gibbs energies, or chemical potentials, of solid and vapour.

If $dn$ moles pass from solid to vapour at fixed $T$ and $p$, the total Gibbs energy changes by $(\mu_g-\mu_s)\,dn$. At equilibrium this first-order change must vanish for either sign of $dn$, since otherwise transfer in one direction would lower the Gibbs energy. Hence
\begin{equation}
\mu_s(T,p)=\mu_g(T,p).
\label{eq:equilibrium}
\end{equation}
This equation determines the equilibrium pressure at each temperature.

Now change the temperature by $dT$ and let the pressure adjust by $dp$ so that equilibrium is kept. Both sides of \eqref{eq:equilibrium} must change equally. For one mole of a pure phase, $d\mu=-S\,dT+V\,dp$, where $S$ and $V$ are its molar entropy and volume. Therefore
\begin{align}
-S_s\,dT+V_s\,dp&=-S_g\,dT+V_g\,dp,\\
(S_g-S_s)\,dT&=(V_g-V_s)\,dp,\\
\frac{dp}{dT}&=\frac{S_g-S_s}{V_g-V_s}.
\label{eq:entropyslope}
\end{align}

The entropy difference follows from the sublimation enthalpy. Define $L=H_g-H_s$, which is positive when sublimation absorbs heat. Since $\mu=H-TS$ for each phase, equality of the chemical potentials gives
\begin{align}
H_s-TS_s&=H_g-TS_g,\\
T(S_g-S_s)&=H_g-H_s=L,\\
S_g-S_s&=\frac{L}{T}.
\end{align}
Insertion into \eqref{eq:entropyslope} gives the Clapeyron equation,
\begin{equation}
\frac{dp}{dT}=\frac{L}{T(V_g-V_s)}.
\label{eq:clapeyron}
\end{equation}

Two approximations now simplify the denominator. At low pressure a mole of vapour occupies far more space than a mole of solid, so $V_s$ can be dropped. The vapour is also nearly ideal, so $V_g=RT/p$. Then
\begin{equation}
\frac{dp}{dT}=\frac{L}{T}\,\frac{p}{RT}=\frac{Lp}{RT^2},
\qquad
\frac{d\ln p}{dT}=\frac{L}{RT^2}.
\label{eq:logslope}
\end{equation}
The slope is proportional to the pressure itself. That is why a finite temperature change multiplies the pressure rather than adding a fixed amount.

\subsection*{The finite change from 430 K to 440 K}

Let $T_1=430$ K and $T_2=440$ K, with equilibrium pressures $p_1$ and $p_2$. Treat $L$ as constant over these 10 K. Integration of \eqref{eq:logslope} gives
\begin{align}
\int_{p_1}^{p_2}\frac{dp}{p}
&=\frac{L}{R}\int_{T_1}^{T_2}\frac{dT}{T^2},\\
\ln\frac{p_2}{p_1}
&=\frac{L}{R}\left[-\frac1T\right]_{T_1}^{T_2}
=\frac{L}{R}\left(\frac1{T_1}-\frac1{T_2}\right).
\label{eq:ratio}
\end{align}
The bracket is positive because $T_2>T_1$, so warming raises the pressure, as it must for positive $L$.

Convert the enthalpy to joules before dividing by $R=8.3145$ J/(mol K):
\begin{align}
\frac{L}{R}&=\frac{100\,000}{8.3145}\ \mathrm{K}=12\,027\ \mathrm{K},\\
\frac1{430\ \mathrm K}-\frac1{440\ \mathrm K}
&=\frac{10}{430\times440}\ \mathrm{K^{-1}}
=5.285\times10^{-5}\ \mathrm{K^{-1}},\\
\ln\frac{p_2}{p_1}&=12\,027\times5.285\times10^{-5}=0.636,\\
\frac{p_2}{p_1}&=e^{0.636}=1.89\approx1.9.
\end{align}
This is the required result.

You do not need the pressure at 430 K. Integration without limits gives $\ln p=A-L/(RT)$, where the constant $A$ sets the absolute pressure in the chosen unit. It cancels when the two logarithms are subtracted. If the pressure at 430 K happens to be 0.40 Torr, the pressure at 440 K is $1.888\times0.40=0.755$ Torr.

\subsection*{What went wrong with Celsius}

A temperature difference of 10 K is also a difference of 10 degrees Celsius, but reciprocals do not share this property. The $T$ in $S_g-S_s=L/T$ is the absolute temperature, and so is the $T$ in the gas law. Your Celsius values replaced the product $430\times440$ in the denominator by $156.85\times166.85$. The exponent then became
\begin{equation}
12\,027\times\frac{10}{156.85\times166.85}=4.60,
\end{equation}
which gives your factor of about 99. The formula was right; the zero of the temperature scale was wrong.

\subsection*{Why 2.3\% in temperature has such a large effect}

Multiply the logarithmic slope in \eqref{eq:logslope} by $T$. Since $d\ln T=dT/T$,
\begin{equation}
\frac{d\ln p}{d\ln T}=\frac{L}{RT}.
\end{equation}
At 430 K this number is 28. A small fractional change in absolute temperature is therefore magnified about 28 times in $\ln p$. The cause is that the enthalpy needed to release a mole of molecules is large compared with the thermal energy scale $RT$.

It also helps to separate the amount of vapour from its temperature. The molar concentration is $c=p/(RT)$, so
\begin{equation}
\frac{c_2}{c_1}=\frac{p_2}{p_1}\frac{T_1}{T_2}
=1.888\times\frac{430}{440}=1.845.
\end{equation}
The pressure ratio is the product of this concentration ratio and the factor $440/430=1.023$. Your gas-law estimate kept the second factor and missed the first, which comes from additional sublimation.

For a small temperature change, \eqref{eq:logslope} gives a useful local rule. The pressure rises by 6.50\% per kelvin at 430 K and by 6.21\% per kelvin at 440 K. Adding ten steps of 6.50\% of the original pressure would give a factor of 1.65, which is too low because each step acts on an already increased pressure. Compounding continuously at the initial rate gives $e^{0.650}=1.92$, slightly too high because the fractional slope falls as $1/T^2$. Equation \eqref{eq:ratio} includes both effects.

You can also turn the formula around. To double the pressure, set $p_2/p_1=2$:
\begin{equation}
\frac1{T_2}=\frac1{T_1}-\frac{R\ln2}{L}
=\frac1{430\ \mathrm K}-\frac{0.6931}{12\,027\ \mathrm K},
\end{equation}
which gives $T_2=440.9$ K. Within this constant-$L$ model, doubling requires a rise of 10.9 K from 430 K.

The formula should not be extended to arbitrarily high temperature. As $T_2\to\infty$ it predicts a finite ratio $e^{L/(RT_1)}$, but that mathematical limit has no meaning for a solid source: the assumptions of an unchanged solid, constant $L$ and a dilute vapour fail on the way.

\subsection*{How safe are the approximations?}

\paragraph{The value of the enthalpy.}
With the temperatures held fixed, $L=95$ kJ/mol gives a ratio of 1.83, while $L=105$ kJ/mol gives 1.95. Thus a 5\% change in $L$ changes the pressure ratio by about 3\%. The exponent is proportional to $L$, but it is less than one here, so the relative change in the ratio is smaller than that in $L$.

\paragraph{The temperature at which it was measured.}
I took 100 kJ/mol to apply at the source temperature. Suppose instead that it applies at $T_0=298.15$ K. Let $\Delta C=C_{p,g}-C_{p,s}$ be the difference between the molar heat capacities, taken as constant. Then
\begin{equation}
L(T)=L_0+\Delta C(T-T_0).
\end{equation}
Put this into \eqref{eq:logslope} and separate the constant from the term proportional to $T$:
\begin{align}
\ln\frac{p_2}{p_1}
&=\int_{T_1}^{T_2}
\left[\frac{L_0-\Delta C\,T_0}{RT^2}+\frac{\Delta C}{RT}\right]dT\\
&=\frac{L_0-\Delta C\,T_0}{R}
\left(\frac1{T_1}-\frac1{T_2}\right)
+\frac{\Delta C}{R}\ln\frac{T_2}{T_1}.
\end{align}

A classical count supplies a rough $\Delta C$. A nonlinear molecule in the gas has three translations and three rotations, each contributing $R/2$ to the heat capacity at constant volume. Going to constant pressure adds $R$, so these motions contribute $4R$. In a molecular solid they become six oscillations. Each has kinetic and potential energy and contributes $R$, for a total of $6R$. This solid count is for constant volume. If the internal vibrations contribute equally in both phases, and the difference between the solid's heat capacities at constant pressure and constant volume is neglected, $\Delta C=4R-6R=-2R=-16.6$ J/(mol K).

With $L_0=100$ kJ/mol at 298.15 K, this gives $L=97.7$ kJ/mol at 435 K and a pressure ratio of 1.86. This still rounds to 1.9, but the margin is small. The neglected difference makes $\Delta C$ more negative, and below about $-24$ J/(mol K) the ratio would round to 1.8. It therefore matters, at this level of rounding, that the exercise's 100 kJ/mol is taken to apply at the source temperature.

\paragraph{The volumes.}
To estimate the effect of dropping $V_s$ and assuming an ideal gas, add $V_sp$ to the chemical potential of the solid and $Bp$ to that of the vapour. Here $B$ is the second virial coefficient, which describes the first departure from ideal behaviour. If $p_0$ is the pressure without these terms, equilibrium requires
\begin{align}
RT\ln p+Bp&=RT\ln p_0+V_sp,\\
\ln\frac{p}{p_0}&=\frac{(V_s-B)p}{RT}.
\end{align}
For a small correction, $p$ on the right may be replaced by $p_0$. With $B$ taken as equal at the two temperatures, subtraction gives the change in the logarithm of the ratio,
\begin{equation}
\frac{V_s-B}{R}\left(\frac{p_2}{T_2}-\frac{p_1}{T_1}\right).
\end{equation}
Take rough sizes $V_s=100$ cm$^3$/mol and $B=-1000$ cm$^3$/mol. At pressures of a few tenths of a Torr this change is of order $10^{-5}$, negligible here.

\subsection*{Does the reactor receive 1.9 times as much?}

Not necessarily. The result concerns equilibrium pressure, while delivery also depends on the flow, on how fully the gas is saturated and on the temperature of the solid surface.

First suppose that the gas leaves saturated and that its volume flow $Q$, measured at the source temperature, is held fixed. The molar delivery rate is $pQ/(RT)$. Without cooling of the solid, it therefore rises by the concentration ratio, 1.845, rather than 1.888.

If instead the molar carrier flow $\dot n_c$ and the total pressure $P$ are held fixed, the mole ratio equals the ratio of partial pressures. The precursor rate is then $\dot n_c\,p/(P-p)$. When $P$ is much larger than $p$, the delivery ratio is close to 1.89. At lower total pressure it is larger: with $p=0.40$ Torr at 430 K and 0.755 Torr at 440 K, it is 1.90 at $P=50$ Torr, 1.96 at 10 Torr and 2.43 at 2 Torr. What the flow controller holds fixed matters.

Sublimation also removes heat. Let the wall temperature be $T_w$, the temperature of the subliming solid $T_s$, and the thermal conductance between them $G$. Suppose that the carrier gas arrives preheated to the temperature of the solid, so that warming it takes no heat from the source. In a steady state the heat supplied by the wall then equals the heat used in sublimation:
\begin{equation}
G(T_w-T_s)=L\,\frac{p(T_s)Q}{RT_s}.
\label{eq:cooling}
\end{equation}
As an example, choose $Q=0.20$ L/s and $G=0.50$ W/K, with 0.40 Torr (53.3 Pa) at 430 K. If the solid were at the wall temperature, the heat load at 430 K would be
\begin{equation}
P_h=\frac{100\,000\times53.3\times0.20\times10^{-3}}
{8.3145\times430}\ \mathrm W=0.298\ \mathrm W.
\end{equation}
At 440 K it would be 0.551 W.

Let $d=T_w-T_s$. A cooler surface sublimes more slowly, so for small $d$ the load is approximately $P_h-P_h'd$, where the prime means a temperature derivative. Equation \eqref{eq:cooling} becomes $Gd=P_h-P_h'd$, and hence
\begin{equation}
d=\frac{P_h}{G+P_h'},\qquad
P_h'=P_h\left(\frac{L}{RT_w^2}-\frac1{T_w}\right).
\end{equation}
The last expression follows because $P_h$ is proportional to $p/T$. At 430 K, $P_h'=0.298\times(0.0650-0.0023)=0.019$ W/K, which gives $d=0.575$ K.

Solving the full equation \eqref{eq:cooling} numerically by root finding gives $d=0.575$ K for the 430 K wall and 1.035 K for the 440 K wall. The hotter source cools itself more because it supplies more vapour. Its surface therefore warms by about 9.5 K instead of 10 K, and the pressure ratio falls from 1.888 to 1.838, a reduction of 2.7\%. The delivery rate $p(T_s)Q/(RT_s)$ then rises by 1.80 instead of 1.845. The steady balance describes continuous flow. Pulsed dosing removes less heat on average. If the solid is treated as one body at a uniform temperature, with a thermal time (heat capacity divided by $G$) between about 4 s and 80 s, flow for 1 s in every 5 s lowers the pressure ratio by only about 0.6\%. All these figures belong to the chosen flow and conductance; poorer thermal contact, a larger flow or a carrier gas that enters cold would increase the cooling.

\subsection*{Comparison with a real source}

Hafnium tetrachloride, a solid precursor for HfO$_2$ gate dielectrics, is a suitable real case. A sublimation enthalpy near 100 kJ/mol and a pressure of a few tenths of a Torr around 430 K are rough typical values for it. Its solid contains chlorine bridges between hafnium atoms, so it is not built of separate molecules. The pressure formula still applies, with moles counted as HfCl$_4$ units in both phases, provided that the vapour consists of single HfCl$_4$ molecules and the other assumptions above hold; the solid need not be built of such molecules. The molecular count leading to $\Delta C=-2R$, however, is only a rough guide. A working source can also break the assumption that the solid is at the wall temperature, with the 2.7\% effect found above for continuous flow at the assumed $Q$ and $G$, and a smaller one for short pulses. If the carrier gas leaves before it is saturated, the delivered partial pressure is below the equilibrium value by an amount that depends on the source design.

Finally, a larger dose need not mean a thicker film per cycle. If the surface reaction is self-limiting and the original dose already completes it, extra precursor does not create extra reaction sites. The factor 1.9 describes the vapour in equilibrium with the solid, not the growth rate.
